**Flux from a small effusion orifice onto a parallel substrate**

The program tests $J=J_0\cos^4\theta$ with $J_0=\Gamma A/(\pi h^2)$ and $\Gamma=p/\sqrt{2\pi mkT}$. Here $J$ is the arrival flux, $\theta$ the angle from the common normal, $A$ the orifice area, $h$ the distance to the substrate, and $p$, $T$ and $m$ the vapour pressure, cell temperature and atomic mass. Simulated atoms with Gaussian velocities cross a plane and fly to the substrate; the program asserts that their ring counts fit the fourth power and reject the third. The largest deviations are 2.0 and 160 standard errors respectively, while an unweighted isotropic source fits the third power instead. Further assertions compare the absolute flux with a velocity integral and test the captured fraction, the finite-orifice correction, the lip shadow and the tilted-substrate formula. For the gallium example, with an assumed vapour pressure of $2.0\times10^{-3}$ Torr, the output gives a central growth rate of 425.8 nm/h and an edge drop of 5.33 %. With a 30° tilt and wafer rotation, the edge-to-centre ratio is 0.9720.

## Check in Python

```python
# Result under test: a small thin effusion orifice parallel to a flat substrate
# gives the arrival flux J = J0*cos(theta)**4, J0 = Gamma*A/(pi*h**2),
# Gamma = p/sqrt(2*pi*m*k*T).
# theta: angle from the common normal, tan(theta) = R/h; R: lateral distance;
# h: orifice-substrate distance; A, a: orifice area and radius;
# p, T: vapour pressure and temperature in the cell; m: atomic mass.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
k_B = const.k
torr = const.torr

# Illustrative inputs for GaAs growth from a gallium cell with a thin orifice;
# growth cells commonly use open crucibles instead. The pressure is assumed:
# liquid gallium at 1270 K has about 3.7e-3 Torr, which nearly doubles the flux.
T_cell = 1270.0
p_torr = 2.0e-3
a = 5.0e-3
h = 0.150
R_wafer = 0.025
mass = 69.723 * const.atomic_mass
lattice = 0.565e-9
lip = 0.5e-3
d_gallium = 0.40e-9
d_arsenic = 0.50e-9
p_arsenic_torr = 1.0e-5
T_arsenic = 300.0
T_substrate = 850.0
heat_eV = 2.75
tilt = np.radians(30.0)

pressure = p_torr * torr
density = pressure / (k_B * T_cell)
area = np.pi * a**2
Gamma = pressure / np.sqrt(2 * np.pi * mass * k_B * T_cell)
J0 = Gamma * area / (np.pi * h**2)
mean_speed = np.sqrt(8 * k_B * T_cell / (np.pi * mass))


def cos4(R, distance=h):
    return np.cos(np.arctan(R / distance))**4


# Simulated gas: velocities in units of the thermal width, unit time window.
# Atoms start uniformly in a layer below the plane and are kept if they cross.
depth = 6.0
batches, batch_size = 4, 2_000_000
kept_vz = []
for _ in range(batches):
    vz = rng.standard_normal(batch_size)
    start = -depth * rng.random(batch_size)
    kept_vz.append(vz[start + vz > 0])
vz = np.concatenate(kept_vz)
N_start = batches * batch_size
N_cross = len(vz)
vx = rng.standard_normal(N_cross)
vy = rng.standard_normal(N_cross)

# Absolute effusion rate per area and density, in thermal-width units
rate_sim = N_cross * depth / N_start
rate_formula = np.sqrt(8 / np.pi) / 4
assert abs(rate_sim / rate_formula - 1) < 5 / np.sqrt(N_cross)


def largest_deviation(counts, fractions, total):
    error = np.sqrt(total * fractions * (1 - fractions))
    return np.max(np.abs(counts - total * fractions) / error)


# Emission per solid angle: equal steps in cosine are equal solid angles
cosine = vz / np.sqrt(vx**2 + vy**2 + vz**2)
cos_edges = np.linspace(0, 1, 11)
cos_counts = np.histogram(cosine, cos_edges)[0]
cos_fractions = np.array([quad(lambda c: 2 * c, lo, hi)[0]
                          for lo, hi in zip(cos_edges[:-1], cos_edges[1:])])
assert largest_deviation(cos_counts, cos_fractions, N_cross) < 5

# Landing rings on the parallel plane, radius in units of h
edges = np.linspace(0, 2, 11)


def ring_fractions(power):
    def law(x):
        return x * np.cos(np.arctan(x))**power
    total = quad(law, 0, np.inf)[0]
    return np.array([quad(law, lo, hi)[0] / total
                     for lo, hi in zip(edges[:-1], edges[1:])])


landing = np.hypot(vx, vy) / vz
counts = np.histogram(landing, edges)[0]
dev4 = largest_deviation(counts, ring_fractions(4), N_cross)
dev3 = largest_deviation(counts, ring_fractions(3), N_cross)
assert dev4 < 5 and dev3 > 20

# Isotropic source: no selection by crossing rate
N_iso = 500_000
iso = rng.standard_normal((3, N_iso))
iso_landing = np.hypot(iso[0], iso[1]) / np.abs(iso[2])
iso_counts = np.histogram(iso_landing, edges)[0]
iso3 = largest_deviation(iso_counts, ring_fractions(3), N_iso)
iso4 = largest_deviation(iso_counts, ring_fractions(4), N_iso)
assert iso3 < 5 and iso4 > 20

# Captured fraction inside a disc
for x in (0.3, 1.0, 2.0):
    expected = x**2 / (1 + x**2)
    error = np.sqrt(expected * (1 - expected) / N_cross)
    assert abs(np.mean(landing < x) - expected) < 5 * error


# Absolute flux from the Maxwell velocity distribution at the substrate
def flux_velocity(R, distance=h):
    width = np.sqrt(k_B * T_cell / mass)
    norm = density / (2 * np.pi)**1.5 * width

    def integrand(s):
        return s**3 * np.exp(-s**2 * (1 + (R / distance)**2) / 2)
    value = quad(integrand, 0, 12, epsabs=0, epsrel=1e-11)[0]
    return area / distance**2 * norm * value


for R in (0.0, R_wafer, h, 2 * h):
    assert abs(flux_velocity(R) / (J0 * cos4(R)) - 1) < 1e-8

# Small-radius form: its error must be of fourth order
x_small = 0.02
ratio_small = flux_velocity(x_small * h) / flux_velocity(0)
assert abs(ratio_small - (1 - 2 * x_small**2)) < 4 * x_small**4

# Average over the wafer
mean_flux = quad(lambda R: flux_velocity(R) * 2 * R / R_wafer**2,
                 0, R_wafer)[0]
mean_ratio = h**2 / (h**2 + R_wafer**2)
assert abs(mean_flux / J0 - mean_ratio) < 1e-8

# Distance for a one per cent drop at the wafer edge
h_one = R_wafer / np.sqrt(0.99**-0.5 - 1)
h_root = brentq(lambda d: flux_velocity(R_wafer, d)
                / flux_velocity(0, d) - 0.99, 0.1, 1.0)
assert abs(h_one / h_root - 1) < 1e-6


# Finite orifice: sum the point law over the opening
def finite_ratio(R):
    def element(phi, rho):
        s2 = h**2 + R**2 + rho**2 - 2 * R * rho * np.cos(phi)
        return rho * h**4 / s2**2
    total = dblquad(element, 0, a, 0, 2 * np.pi,
                    epsabs=1e-14, epsrel=1e-10)[0]
    return total / area / cos4(R)


def finite_correction(R):
    angle = np.arctan(R / h)
    return (a / h)**2 * np.cos(angle)**2 * (3 * np.sin(angle)**2 - 1)


for R in (0.0, R_wafer, h):
    difference = finite_ratio(R) - 1 - finite_correction(R)
    assert abs(difference) < 3 * (a / h)**4


# Tilted substrate, cell axis aimed at its centre; u lies along the tilt
def tilted(u, w, beta, distance=h):
    r2 = distance**2 + 2 * distance * u * np.sin(beta) + u**2 + w**2
    return (np.cos(beta) * distance**3
            * (distance + u * np.sin(beta)) / r2**2)


# Fly the simulated atoms to the tilted plane (distance = 1, disc radius 0.5)
toward = -np.sin(tilt) * vx + np.cos(tilt) * vz
valid = toward > 0
flight = np.cos(tilt) / toward[valid]
px, py, pz = vx[valid] * flight, vy[valid] * flight, vz[valid] * flight
u_hit = px * np.cos(tilt) + (pz - 1) * np.sin(tilt)
in_disc = np.hypot(u_hit, py) < 0.5
for side in (-1, 1):
    expected = dblquad(
        lambda phi, q: q * tilted(side * q * np.cos(phi),
                                  q * np.sin(phi), tilt, 1.0) / np.pi,
        0, 0.5, -np.pi / 2, np.pi / 2)[0]
    found = np.sum(in_disc & (side * u_hit > 0)) / N_cross
    error = np.sqrt(expected * (1 - expected) / N_cross)
    assert abs(found - expected) < 5 * error

centre_tilt = tilted(0, 0, tilt)
near_edge = tilted(-R_wafer, 0, tilt) / centre_tilt
far_edge = tilted(R_wafer, 0, tilt) / centre_tilt
azimuth = np.linspace(0, 2 * np.pi, 720, endpoint=False)
rotated_edge = np.mean(tilted(R_wafer * np.cos(azimuth),
                              R_wafer * np.sin(azimuth), tilt)) / centre_tilt

# Lip shadow for parallel rays: part of the lower opening hidden by the upper
# rim; at finite distance the lower opening also looks smaller, adding to the loss
shift = lip * R_wafer / h
lip_loss = 2 * shift / (np.pi * a)
N_lip = 1_000_000
radius = a * np.sqrt(rng.random(N_lip))
phi = 2 * np.pi * rng.random(N_lip)
hidden = np.hypot(radius * np.cos(phi) + shift, radius * np.sin(phi)) > a
assert abs(np.mean(hidden) - lip_loss) < 5 * np.sqrt(lip_loss / N_lip)

# Collision estimates; the beam density falls with its filled solid angle
cross_section = np.pi * d_gallium**2
free_path = 1 / (np.sqrt(2) * density * cross_section)
beam_column = quad(lambda z: density / 2 * (1 - z / np.hypot(z, a)), 0, h)[0]
beam_loss = 1 - np.exp(-np.sqrt(2) * cross_section * beam_column)
n_arsenic = p_arsenic_torr * torr / (k_B * T_arsenic)
d_mixed = (d_gallium + d_arsenic) / 2
path_arsenic = 1 / (n_arsenic * np.pi * d_mixed**2)
arsenic_loss = 1 - np.exp(-h / path_arsenic)
edge_path = np.hypot(h, R_wafer)
arsenic_edge = 1 - np.exp(-(edge_path - h) / path_arsenic)

# Gravity and re-evaporation, the latter scaled from liquid gallium
sag = const.g * (h / mean_speed)**2 / 2
p_sub = pressure * np.exp(-heat_eV * const.e / k_B
                          * (1 / T_substrate - 1 / T_cell))
evaporation = p_sub / np.sqrt(2 * np.pi * mass * k_B * T_substrate)

growth = J0 * lattice**3 / 4 * 3600 * 1e9
edge_angle = np.degrees(np.arctan(R_wafer / h))
edge_ratio = cos4(R_wafer)

print(f"Cell temperature: {T_cell:.0f} K")
print(f"Gallium pressure: {p_torr:.1e} Torr")
print(f"Gallium atomic mass: {mass / const.atomic_mass:.3f} u")
print(f"Orifice radius a: {a*1e3:.1f} mm")
print(f"Distance h: {h*1e3:.0f} mm")
print(f"Wafer radius: {R_wafer*1e3:.0f} mm")
print(f"GaAs lattice constant: {lattice*1e9:.3f} nm")
print(f"Vapour density: {density*1e-6:.3e} cm^-3")
print(f"Mean speed: {mean_speed:.0f} m/s")
print(f"Effusion flux Gamma: {Gamma*1e-4:.3e} cm^-2 s^-1")
print(f"Orifice area: {area*1e4:.4f} cm^2")
print(f"Emitted atoms: {Gamma*area:.3e} s^-1")
print(f"Central flux J0: {J0*1e-4:.3e} cm^-2 s^-1")
print(f"Central growth rate: {growth:.1f} nm/h")
print(f"Edge angle: {edge_angle:.2f} degrees")
print(f"Half-radius flux/J0: {cos4(R_wafer/2):.4f}")
print(f"Edge flux/J0: {edge_ratio:.4f}")
print(f"Edge growth rate: {growth*edge_ratio:.1f} nm/h")
print(f"Edge drop: {100*(1-edge_ratio):.2f} %")
print(f"Edge drop, small-R form: {200*(R_wafer/h)**2:.2f} %")
print(f"Wafer mean flux/J0: {mean_ratio:.4f}")
print(f"Gallium landing on wafer: {100*(1-mean_ratio):.2f} %")
print(f"Distance for 1 % edge drop: {h_one*1e3:.0f} mm")
print(f"Central flux there/J0: {(h/h_one)**2:.3f}")
print(f"Simulated crossing atoms: {N_cross}")
print(f"Effusion rate simulated/formula: {rate_sim/rate_formula:.4f}")
print(f"Largest ring deviation, cos^4: {dev4:.1f} std errors")
print(f"Largest ring deviation, cos^3: {dev3:.0f} std errors")
print(f"Isotropic source, cos^3: {iso3:.1f} std errors")
print(f"Isotropic source, cos^4: {iso4:.0f} std errors")
print(f"Finite orifice, centre: {100*(finite_ratio(0)-1):.3f} %")
print(f"Finite orifice, edge: {100*(finite_ratio(R_wafer)-1):.3f} %")
print(f"Lip thickness: {lip*1e3:.1f} mm")
print(f"Lip shadow at edge, parallel rays: {100*lip_loss:.2f} %")
print(f"Gallium collision diameter: {d_gallium*1e9:.2f} nm")
print(f"Mean free path in cell: {free_path*1e3:.0f} mm")
print(f"Free path/orifice diameter: {free_path/(2*a):.1f}")
print(f"Collisions within beam, high estimate: {100*beam_loss:.1f} %")
print(f"Arsenic pressure: {p_arsenic_torr:.1e} Torr")
print(f"Arsenic gas temperature: {T_arsenic:.0f} K")
print(f"Arsenic molecule diameter: {d_arsenic*1e9:.2f} nm")
print(f"Collisions with arsenic: {100*arsenic_loss:.1f} %")
print(f"Arsenic effect on edge/centre: {100*arsenic_edge:.3f} %")
print(f"Fall under gravity: {sag*1e6:.2f} um")
print(f"Substrate temperature: {T_substrate:.0f} K")
print(f"Gallium evaporation energy: {heat_eV:.2f} eV")
print(f"Re-evaporation/J0, estimate: {100*evaporation/J0:.2f} %")
print(f"Cell tilt: {np.degrees(tilt):.0f} degrees")
print(f"Tilted, centre flux/J0: {centre_tilt:.4f}")
print(f"Tilted, near edge/centre: {near_edge:.3f}")
print(f"Tilted, far edge/centre: {far_edge:.3f}")
print(f"Tilted and rotated, edge/centre: {rotated_edge:.4f}")
print("no test failed")
```

Printed output:

```
Cell temperature: 1270 K
Gallium pressure: 2.0e-03 Torr
Gallium atomic mass: 69.723 u
Orifice radius a: 5.0 mm
Distance h: 150 mm
Wafer radius: 25 mm
GaAs lattice constant: 0.565 nm
Vapour density: 1.521e+13 cm^-3
Mean speed: 621 m/s
Effusion flux Gamma: 2.361e+17 cm^-2 s^-1
Orifice area: 0.7854 cm^2
Emitted atoms: 1.854e+17 s^-1
Central flux J0: 2.623e+14 cm^-2 s^-1
Central growth rate: 425.8 nm/h
Edge angle: 9.46 degrees
Half-radius flux/J0: 0.9863
Edge flux/J0: 0.9467
Edge growth rate: 403.1 nm/h
Edge drop: 5.33 %
Edge drop, small-R form: 5.56 %
Wafer mean flux/J0: 0.9730
Gallium landing on wafer: 2.70 %
Distance for 1 % edge drop: 352 mm
Central flux there/J0: 0.181
Simulated crossing atoms: 531775
Effusion rate simulated/formula: 0.9997
Largest ring deviation, cos^4: 2.0 std errors
Largest ring deviation, cos^3: 160 std errors
Isotropic source, cos^3: 1.8 std errors
Isotropic source, cos^4: 118 std errors
Finite orifice, centre: -0.111 %
Finite orifice, edge: -0.099 %
Lip thickness: 0.5 mm
Lip shadow at edge, parallel rays: 1.06 %
Gallium collision diameter: 0.40 nm
Mean free path in cell: 93 mm
Free path/orifice diameter: 9.3
Collisions within beam, high estimate: 2.6 %
Arsenic pressure: 1.0e-05 Torr
Arsenic gas temperature: 300 K
Arsenic molecule diameter: 0.50 nm
Collisions with arsenic: 3.0 %
Arsenic effect on edge/centre: 0.042 %
Fall under gravity: 0.29 um
Substrate temperature: 850 K
Gallium evaporation energy: 2.75 eV
Re-evaporation/J0, estimate: 0.45 %
Cell tilt: 30 degrees
Tilted, centre flux/J0: 0.8660
Tilted, near edge/centre: 1.236
Tilted, far edge/centre: 0.759
Tilted and rotated, edge/centre: 0.9720
no test failed
```
